\section*{Ewald energy of a charged defect and its background term}

\section{The decision: how large a correction to add}

A supercell calculation of a doubly positive oxygen vacancy in hafnium dioxide gives the energy of a periodic array of vacancies, whereas the formation energy wanted is that of one vacancy. Before the number can be used, the electrostatic energy of the array must be removed. For a cell of edge 1.04 nm and relative permittivity 16, the point-charge estimate of the correction to add is 0.49 eV. If one term is left out of the Ewald sum, the same cell gives 0.32 eV, or 0.25 eV, or 0.46 eV, depending on a numerical parameter that has no physical meaning. The missing term belongs to the uniform background that neutralises the cell.

\section{Four numbers by hand}

Take a unit charge at every corner of a lattice of cubes with edge 1, and a uniform background of density $-1$. In units where a point charge has potential $1/r$, the potential $\phi$ obeys
\begin{equation}
\nabla^2\phi=-4\pi\rho,\qquad \rho(\mathbf r)=\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-1 .
\label{poisson}
\end{equation}
The energy per cell is $\frac12\int\rho\phi\,d^3r$. The point charge contributes half the potential at its own site, from which its infinite self-potential $1/r$ is removed. The background contributes $-\frac12\bar\phi$, where $\bar\phi$ is the cell average of $\phi$. Hence the energy is $v/2$ with
\begin{equation}
v=\lim_{r\to0}\left[\phi(\mathbf r)-\frac1r\right]-\bar\phi .
\label{vdef}
\end{equation}
Adding a constant to $\phi$ changes both terms equally and leaves $v$ alone. The shortcut ``energy equals half the charge times the potential at its site'' therefore needs a potential of zero average.

To obtain $\phi$, split each point potential with a parameter $\alpha>0$:
\begin{equation}
\frac1r=\frac{\operatorname{erfc}(\alpha r)}{r}+\frac{\operatorname{erf}(\alpha r)}{r}.
\end{equation}
The first part is short-ranged and is summed over lattice points. The second is smooth. Its source follows from the radial Laplacian,
\begin{equation}
\nabla^2\frac{\operatorname{erf}(\alpha r)}{r}
=\frac1r\frac{d^2}{dr^2}\operatorname{erf}(\alpha r)
=-\frac{4\alpha^3}{\sqrt\pi}e^{-\alpha^2r^2}
=-4\pi\left[\frac{\alpha^3}{\pi^{3/2}}e^{-\alpha^2r^2}\right],
\end{equation}
so it is the potential of a Gaussian of unit charge. Completing the square in each Cartesian direction gives the Fourier transform of that Gaussian, $e^{-G^2/4\alpha^2}$. For the periodic array, Poisson's equation reads $G^2\phi_{\mathbf G}=4\pi e^{-G^2/4\alpha^2}$ when $\mathbf G\neq0$. At $\mathbf G=0$ the background cancels the Gaussians' mean density, and the equation becomes $0\cdot\phi_0=0$. It leaves $\phi_0$ free, and we set it to zero. The smooth part then has zero average.

The short-range part does not. Averaging the sum over one cell is the same as integrating a single term over all space, because the shifted cells fill space:
\begin{align}
\int\frac{\operatorname{erfc}(\alpha r)}{r}\,d^3r
&=4\pi\int_0^\infty r\operatorname{erfc}(\alpha r)\,dr\nonumber\\
&=4\pi\left\{\left[\frac{r^2}{2}\operatorname{erfc}(\alpha r)\right]_0^\infty
+\frac{\alpha}{\sqrt\pi}\int_0^\infty r^2e^{-\alpha^2r^2}dr\right\}\nonumber\\
&=4\pi\,\frac{\alpha}{\sqrt\pi}\,\frac{\sqrt\pi}{4\alpha^3}
=\frac{\pi}{\alpha^2}.
\label{mean}
\end{align}
This is $\bar\phi$, which (\ref{vdef}) tells us to subtract.

One piece remains. At the charge's own site the short-range term, less $1/r$, is $-\operatorname{erf}(\alpha r)/r$. Since $\operatorname{erf}(x)\simeq2x/\sqrt\pi$ for small $x$, its limit is $-2\alpha/\sqrt\pi$.

Now choose $\alpha=\sqrt\pi$ and keep the six nearest points in each sum. The lattice neighbours have $R=1$. The reciprocal vectors have $G=2\pi$, so $G^2/4\alpha^2=\pi$. The four numbers are
\begin{align}
\text{lattice sum:}&\quad 6\operatorname{erfc}(\sqrt\pi)=6(0.01219)=0.0731,\nonumber\\
\text{reciprocal sum:}&\quad 6\,\frac{4\pi}{4\pi^2}e^{-\pi}=\frac{6(0.04321)}{\pi}=0.0825,\nonumber\\
\text{self term:}&\quad -2\alpha/\sqrt\pi=-2,\nonumber\\
\text{background term:}&\quad -\pi/\alpha^2=-1 .
\end{align}
They add up to $-2.844$. The converged value is $-2.8373$, so twelve terms leave an absolute error of $0.007$. Without the background term the result would be $-1.844$, which is no truncation error: more terms bring it to $-1.8373$.

\section{The general sum}

For a general cell of volume $V$, the background density is $-1/V$ and each Fourier coefficient of the periodic Gaussians acquires a factor $1/V$. The average in (\ref{mean}) is divided by $V$ for the same reason. Therefore
\begin{equation}
v=\sum_{\mathbf R\neq0}\frac{\operatorname{erfc}(\alpha R)}{R}
+\frac{4\pi}{V}\sum_{\mathbf G\neq0}\frac{e^{-G^2/4\alpha^2}}{G^2}
-\frac{2\alpha}{\sqrt\pi}-\frac{\pi}{\alpha^2V}.
\label{ewald}
\end{equation}
For a charge $qe$ in a linear, isotropic medium of relative permittivity $\varepsilon$, every potential is divided by $\varepsilon$, and
\begin{equation}
E=\frac{Kq^2}{2\varepsilon}\,v,\qquad K=\frac{e^2}{4\pi\varepsilon_0}=1.439965\ \text{eV nm},
\label{energy}
\end{equation}
where $v$ is in nm$^{-1}$ and $q$ is the charge counted in units of $e$.

The independence of $\alpha$ can be proved without evaluating the sums. The short-range part has as its source the point charges minus the Gaussians; the smooth part has the Gaussians minus the background. In their sum the Gaussians cancel, leaving the same density for every $\alpha$. Two such potentials, made with different $\alpha$, differ by a periodic function with zero Laplacian. In Fourier space this means $G^2\Delta\phi_{\mathbf G}=0$, so only a constant can survive. Once both averages are set to zero, that constant is zero too.

If the last term of (\ref{ewald}) is omitted, the constant is left in:
\begin{equation}
E_{\rm om}=E+\frac{Kq^2}{2\varepsilon}\frac{\pi}{\alpha^2V},\qquad
\frac{dE_{\rm om}}{d\alpha}=-\frac{Kq^2}{\varepsilon}\frac{\pi}{\alpha^3V}\neq0 .
\label{omitted}
\end{equation}
Leaving out $\mathbf G=0$ has already put the background into the charge density. What the omission loses is the average of the short-range potential. The error tends to zero as $\alpha\to\infty$, but there the reciprocal sum needs ever more terms.

An implementation for lattice vectors $\mathbf a_i$ and reciprocal vectors $\mathbf b_i$, with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$, runs as follows.
\begin{enumerate}
\item Compute $V=|\mathbf a_1\cdot(\mathbf a_2\times\mathbf a_3)|$ and set $\alpha=\sqrt\pi/V^{1/3}$.
\item Choose a cutoff number $u$, and set $R_c=u/\alpha$ and $G_c=2\alpha u$. Both $\alpha^2R^2$ and $G^2/4\alpha^2$ then reach $u^2$ at the cutoff.
\item Loop over $\mathbf R=\sum_i n_i\mathbf a_i$. Since $n_i=\mathbf R\cdot\mathbf b_i/2\pi$, the range $|n_i|\le R_c|\mathbf b_i|/2\pi$ misses no point inside the cutoff. Skip $\mathbf R=0$ and $R>R_c$; add $\operatorname{erfc}(\alpha R)/R$.
\item Loop over $\mathbf G=\sum_i m_i\mathbf b_i$ with $|m_i|\le G_c|\mathbf a_i|/2\pi$. Skip $\mathbf G=0$ and $G>G_c$; add $(4\pi/V)e^{-G^2/4\alpha^2}/G^2$.
\item Subtract $2\alpha/\sqrt\pi$ and $\pi/(\alpha^2V)$, then multiply by $Kq^2/(2\varepsilon)$.
\item Repeat with another $\alpha$ and the same $u$. The results must agree within the truncation error.
\end{enumerate}
For the cube, this $\alpha$ makes the two sums equally long. With $u=2,3,4$ each has 6, 18 and 56 terms, and the absolute error in $vL$ is $7\times10^{-3}$, $1.4\times10^{-4}$ and $1.6\times10^{-8}$.

\section{A check that uses no splitting}

Agreement between different $\alpha$ would not expose an error common to all of them. The cube can also be summed as a stack of neutral blocks, each a point charge at the centre of its own cube of background. The potential at the central charge is the sum of $1/R$ over the other charges minus the integral of $1/r$ over the whole stack. Stacks of 41 and 81 blocks per edge, extrapolated in the inverse square of that number, give $-2.31370/L$.

The average must still be subtracted. By cubic symmetry a block has no dipole and no quadrupole, so its potential falls off fast enough to be integrated over all space. The average $\bar\phi$ is this integral divided by $V$, which is the $k\to0$ limit of $4\pi\rho(\mathbf k)/(Vk^2)$, with $\rho$ now the density of one block. Expanding $e^{-i\mathbf k\cdot\mathbf r}$ to second order, where charge and dipole vanish and cubic symmetry replaces $(\mathbf k\cdot\mathbf r)^2$ by $k^2r^2/3$, gives
\begin{equation}
\bar\phi=-\frac{2\pi}{3V}\int\rho\,r^2d^3r
=-\frac{2\pi}{3L^3}\left(-3\,\frac{L^2}{12}\right)=\frac{\pi}{6L}=\frac{0.52360}{L}.
\end{equation}
Thus $v=(-2.31370-0.52360)/L=-2.83730/L$, in agreement with (\ref{ewald}).

A second test concerns the cause of the error. At $\alpha L=2.5$, numerical integration of the potential without the background term gives a cell average of $0.502655/L$, which is $\pi/(2.5^2L)$. With the term, the average vanishes to within $10^{-11}/L$.

\section{When the omission cannot be seen}

For several charges $q_i$ in one cell, each source brings its own average, and the background terms add up to
\begin{equation}
-\frac12\sum_{i,j}q_iq_j\frac{\pi}{\alpha^2V}
=-\frac{\pi}{2\alpha^2V}\left(\sum_iq_i\right)^2 .
\end{equation}
This vanishes for a neutral set of ions. Rock salt, summed without the term at two values of $\alpha$, gives $-1.747565$ per neighbour distance both times, as does a direct lattice sum. Passing that test says nothing about the background term, which a charged cell needs. Forces are equally blind to the error, because the term does not contain the ion positions.

A study of cell size can also mislead. Suppose the code chooses $\alpha=\sqrt\pi/L$ for each cubic cell. The error in $v$ is then $\pi/(\alpha^2L^3)=1/L$, the same power of $L$ as the energy itself. The product $vL$ becomes $-1.8373$ instead of $-2.8373$, at edge $L$ and at edge $2L$ alike. Corrected energies still approach the right limit for infinite cells, but with a residual $1/L$ slope that the correction should have removed. If $\alpha$ is instead held fixed while the edge doubles from $L$ to $2L$, the error in $v$ falls as $1/L^3$, and for the larger cell $v$ times its own edge is $-2.5873$.

\section{The vacancy in numbers}

The hafnium dioxide cell of about 96 atoms is idealised as a cube with $L=1.04$ nm, and the vacancy as a point charge with $q=2$. The static permittivity $\varepsilon=16$ is a rough value that includes the response of the ions. From (\ref{energy}),
\begin{equation}
E=\frac{1.439965\times4}{2\times16}\times\frac{-2.837297}{1.04}\ \text{eV}
=0.18000\times(-2.72817)\ \text{eV}=-0.491\ \text{eV}.
\end{equation}
The array is bound by this amount relative to isolated charges, so within this model 0.491 eV must be added to the computed formation energy. The third digit belongs to the idealised cube: an edge of 1.034 nm, which matches the measured cell volume, gives 0.494 eV. The dependence on $\alpha$, at fixed cell and permittivity, is as follows.
\begin{center}
\begin{tabular}{ccc}
$\alpha L$ & $E$ (eV) & $E_{\rm om}$ (eV)\\
1.5 & $-0.491$ & $-0.249$\\
2.0 & $-0.491$ & $-0.355$\\
3.0 & $-0.491$ & $-0.431$\\
4.0 & $-0.491$ & $-0.457$\\
6.0 & $-0.491$ & $-0.476$
\end{tabular}
\end{center}
At the balanced choice $\alpha=\sqrt\pi/L$ the error is $0.18000/1.04=0.173$ eV, and the correction shrinks to 0.318 eV. The formation energy then comes out 0.173 eV too low. In the dilute limit, at a fixed Fermi level and 1000 K, where $k_BT=0.0862$ eV, the predicted vacancy concentration is too high by a factor $e^{0.1731/0.08617}\approx7.45$.

\section{What the point-charge model leaves out}

The charge of a real vacancy has a finite extent. Represent it by a Gaussian of standard deviation $\sigma$ along each axis. The energy of the array contains $|\rho_{\mathbf G}|^2\propto e^{-G^2\sigma^2}$, which is the reciprocal sum in (\ref{ewald}) with $\alpha=1/(2\sigma)$. The isolated Gaussian's own contribution to $v$ is $1/(\sigma\sqrt\pi)=2\alpha/\sqrt\pi$. Subtracting it and using (\ref{ewald}) gives
\begin{equation}
v_\sigma=v+\frac{4\pi\sigma^2}{V}-\sum_{\mathbf R\neq0}\frac{\operatorname{erfc}(R/2\sigma)}{R},
\end{equation}
where the last sum is negligible when $\sigma\ll L$. For $\sigma=0.10$ nm, an assumed size, the energy rises by 0.020 eV. The shift has the same form as the omission error, but here $\sigma$ is a property of the defect.

Anisotropy matters less in this example. With principal permittivities 18, 17 and 13 along the cube axes, whose mean is again 16, the energy changes by $-0.0009$ eV. That value is specific to this orientation: in a monoclinic crystal two principal axes may be turned about the unique axis, and a turn of $45^\circ$ makes the change about $-0.005$ eV. Replacing the cube by a monoclinic cell of equal volume, with edges in the ratio 51:52:53 and an angle of $99^\circ$ between the first and the third, at isotropic permittivity, changes it by $-0.0005$ eV.

The choice of permittivity matters far more. If the charge is introduced with the atoms held at the positions of the uncharged cell, only the electrons screen. Atoms frozen at positions already relaxed for the charged vacancy still carry the ionic polarisation, and the static value applies to them. With a rough electronic permittivity of 4.5 the image energy is $-1.75$ eV, a change of $-1.25$ eV. The permittivity must describe the response allowed in the calculation being corrected. For a simulation sampled at 1000 K, an assumed fractional rise of $10^{-4}$ per kelvin above 300 K gives $\varepsilon=17.1$ and shifts the energy by $+0.032$ eV.

The model also assumes linear, uniform screening close to the defect, which the real oxide need not show. In this model the field of a single vacancy at a distance $L/2$ is 6.7 MV/cm, above a rough breakdown field of 5 MV/cm, and it is stronger nearer the charge. In the periodic cell the images and the background reduce it: it vanishes at the centre of a face and is about 4 to 4.5 MV/cm at distance $L/2$ along the diagonals, but it is still 16 MV/cm at $0.3L$ along an axis. Breakdown is a property of a whole film, so the comparison is a warning and not a prediction of failure. Since $E\propto1/\varepsilon$, an effective permittivity 10\% lower would make the image energy 11\% larger in magnitude, about 0.05 eV. The model also omits the alignment of the electrostatic potential between the defective and the perfect cell, and it says nothing about the bonding part of the formation energy. Terms beyond the point charge need not be small in a cell of this size. One estimate in use treats the screening charge, a fraction $1-1/\varepsilon$ of $q$, as spread over the whole cell; this multiplies the correction by $1-0.369(1-1/\varepsilon)$, where $0.369=(\pi/6)/(2.8373/2)$, and lowers it to 0.32 eV. The value 0.49 eV is the leading $1/L$ term, not the complete correction for the real oxide.

\section*{Calculated quantities}
\begin{verbatim}
UNIT CUBE, UNIT CHARGE (potentials in 1/L)
integral of 1/r over unit cube: 2.380077
neutral-cube stack, potential at charge: -2.313699
neutral-cube stack, cell mean: 0.523599
v from neutral-cube stack: -2.837297
v from Ewald sum: -2.837297479
spread of full Ewald v over alpha: 4.4e-16
cell mean at alpha L = 2.5, full: -2.2e-12
cell mean at alpha L = 2.5, term omitted: 0.502655
Laplacian, term omitted: 12.5661; 4 pi: 12.5664 (1/L^3)
rock salt, term omitted, two alphas: -1.747565 -1.747565
rock salt, weighted direct sum: -1.747565 (1/neighbour distance)
cutoff u=2: 6 R terms, 6 G terms, error 7.0e-03
cutoff u=3: 18 R terms, 18 G terms, error 1.4e-04
cutoff u=4: 56 R terms, 56 G terms, error 1.6e-08
EXAMPLE: rough HfO2 values, oxygen vacancy
q = +2, L = 1.04 nm, V = 1.1249 nm^3, eps = 16.0
K = e/(4 pi eps0): 1.439965 eV nm
alpha L | alpha (1/nm) | E full (eV) | E term omitted (eV)
1.5 | 1.4423 | -0.49106 | -0.24940
2.0 | 1.9231 | -0.49106 | -0.35513
3.0 | 2.8846 | -0.49106 | -0.43064
4.0 | 3.8462 | -0.49106 | -0.45708
6.0 | 5.7692 | -0.49106 | -0.47596
balanced alpha = sqrt(pi)/L: 1.7043 1/nm
image energy, full: -0.49106 eV
image energy, term omitted: -0.31799 eV
error from omission: 0.17307 eV
correction to add to formation energy: 0.49106 eV
kT at 1000 K: 0.08617 eV
vacancy concentration too high by factor: 7.45
v L, omitted, alpha L fixed, edge L: -1.83730
v L, omitted, alpha L fixed, edge 2L: -1.83730
v L, omitted, alpha fixed, edge 2L: -2.58730
NEGLECTED EFFECTS (change of image energy)
clamped ions, eps = 4.5: energy -1.7460 eV, change -1.2549 eV
tensor eps [18.0, 17.0, 13.0]: -0.00094 eV
tensor v/eps check: mapped -0.177672, direct -0.177672 (1/L)
monoclinic shape, 99 deg: -0.00049 eV
Gaussian charge, sigma = 0.10 nm: 0.02011 eV
eps at 1000 K (rough +1e-04/K from 300 K): 17.12, change 0.03213 eV
field of one vacancy at L/2: 6.66 MV/cm; rough breakdown: 5 MV/cm
\end{verbatim}
